# Butcher's equal-areas rule for high-field domains with field-independent diffusion: test program

```python
# Butcher's equal-areas rule for a travelling Gunn domain.
# Model: eps dF/dx = e(n-n0), dn/dt + d/dx[n v(F) - D dn/dx] = 0, D constant.
# Claim: a steadily travelling pulse with F -> Fr, n -> n0 outside has speed
# u = v(Fr) = vr, and its peak field Fd obeys int_{Fr}^{Fd} (v - vr) dF = 0.
# Scaled variables: E=F/F0, velocity/vs, n/n0 = 1+m, x/l with l=eps F0/(e n0),
# t/t0 with t0=l/vs, delta=D/(vs l), v(E)=(a E+E^4)/(1+E^4), a=mu F0/vs.
# Travelling wave: E'=m, delta m' = n(v-u) - (vr-u).
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import lambertw
from scipy.linalg import eig, eigvals, null_space

mu, vs, F0, D, eps_r, n0, Fr = 5000.0, 1e7, 5000.0, 200.0, 12.0, 1e15, 2500.0
eps = eps_r*epsilon_0*1e-2          # F/cm
l = eps*F0/(e*n0); t0 = l/vs; delta = D/(vs*l); a = mu*F0/vs
v = lambda E: (a*E + E**4)/(1 + E**4)
dv = lambda E: (a + 4*E**3 - 3*a*E**4)/(1 + E**4)**2
assert abs(dv(0.7) - (v(0.7+1e-5) - v(0.7-1e-5))/2e-5) < 1e-8
Eth = brentq(dv, 0.5, 1.5)
ETA, FAIL = 1e-6, 1e3

def integ(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
def crossing(Er):
    return brentq(lambda E: v(E) - v(Er), Eth, 100.0, xtol=1e-13)
def equal_area_peak(Er, dfun=lambda E: 1.0):
    g = lambda E: integ(lambda s: (v(s) - v(Er))/dfun(s), Er, E)
    return brentq(g, crossing(Er), 100.0, xtol=1e-13)

def branch(side, u, Er, dfun, ddfun, form):
    """Integrate from the saddle to the peak. side=+1 accumulation (forward),
    -1 depletion (backward). form=1 adds the D'(E) term of flux -(Dn)'."""
    vr, E2 = v(Er), crossing(Er)
    b = vr - u - form*ddfun(Er); d0 = dfun(Er)
    k = (b + side*np.sqrt(b*b + 4*d0*dv(Er)))/(2*d0)
    def rhs(x, y):
        f, m = y[0], y[1]
        E = Er + f; n = 1 + m; d = dfun(E); dd = ddfun(E)
        return [m, (n*(v(E)-u) - (vr-u) - form*n*dd*m)/d,
                f, m/n, m*m/(n*d), dd/d*m*m]
    top = lambda x, y: y[1]
    empty = lambda x, y: 1 + y[1] - 1e-3
    mark = lambda x, y: Er + y[0] - E2
    top.terminal = True; empty.terminal = True
    s = solve_ivp(rhs, (0, side*300.0), [ETA, k*ETA, 0, 0, 0, 0], method="DOP853",
                  rtol=1e-10, atol=1e-13, events=[top, empty, mark])
    if len(s.t_events[0]) == 0:
        return dict(peak=FAIL)
    y = s.y_events[0][0]
    nm = 1 + s.y_events[2][0][1] if len(s.t_events[2]) else np.nan
    return dict(peak=Er+y[0], phi=side*y[2], inv_n=y[3], I1=side*y[4],
                I2=side*y[5], n_mark=nm)

def mismatch(u, *p):
    return branch(1, u, *p)["peak"] - branch(-1, u, *p)["peak"]
def shoot(*p):
    vr = v(p[0])
    u = brentq(mismatch, vr-0.15, vr+0.004, args=p, xtol=1e-10)
    A, B = branch(1, u, *p), branch(-1, u, *p)
    assert A["peak"] < FAIL and abs(A["peak"] - B["peak"]) < 1e-6
    return u, A, B

Er = Fr/F0; vr = v(Er); E2 = crossing(Er); Ed = equal_area_peak(Er)
zero = lambda E: 0.0
const = (Er, lambda E: delta, zero, 0)

# speed found by shooting with u unknown; peak against equal areas
u_sh, A, B = shoot(*const)
assert abs(u_sh - vr) < 1e-7 and abs(A["peak"] - Ed) < 1e-6
# loop integral of dE/n equals -int m^2/n dx and is negative
loop = A["inv_n"] - B["inv_n"]
assert loop < -1 and abs(loop + delta*(A["I1"] + B["I1"])) < 1e-6
assert A["inv_n"] < Ed - Er < B["inv_n"]
# integrated relation for wrong speeds, and failure of the branches to meet
mis = []
for du in (-0.03, 0.004):
    pk = []
    for side in (1, -1):
        r = branch(side, vr+du, *const)
        assert r["peak"] < FAIL
        lhs = integ(lambda s: v(s) - vr - du, Er+ETA, r["peak"])
        assert abs(lhs + du*r["inv_n"]) < 1e-7
        pk.append(r["peak"])
    mis.append(pk[0] - pk[1])
assert mis[0] > 0.05 and mis[1] < -0.05
# peak independent of delta; rule for other outside fields
for dl in (0.15, 2.0):
    for side in (1, -1):
        assert abs(branch(side, vr, Er, lambda E: dl, zero, 0)["peak"] - Ed) < 1e-6
table = []
for Fo in (2250.0, 3000.0, 4000.0):
    Eo = Fo/F0; Ep = equal_area_peak(Eo)
    for side in (1, -1):
        assert abs(branch(side, v(Eo), Eo, lambda E: delta, zero, 0)["peak"] - Ep) < 1e-6
    table.append((Fo, v(Eo), Ep))

# profile from n-1-ln n = G, and excess voltage by quadrature
def excess(G, side):
    if G < 1e-4:    # series at the Lambert branch point
        p = side*np.sqrt(2*G)
        return p + p**2/3 + p**3/36 - p**4/270
    return -lambertw(-np.exp(-1-G), -1 if side > 0 else 0).real - 1
Gf = lambda E: integ(lambda s: v(s) - vr, Er, E)/delta
area_up = integ(lambda s: v(s) - vr, Er, E2)
area_dn = integ(lambda s: vr - v(s), E2, A["peak"])
assert abs(area_up - area_dn) < 1e-6
Gmax = Gf(E2); nmax = 1 + excess(Gmax, 1); nmin = 1 + excess(Gmax, -1)
assert abs(nmax - A["n_mark"]) < 1e-6 and abs(nmin - B["n_mark"]) < 1e-6
xs, ws = np.polynomial.legendre.leggauss(100)
S = np.sqrt(Ed - Er); Phi = 0.0
for xi, wi in zip(xs, ws):
    s = 0.5*S*(xi + 1); E = Ed - s*s; G = Gf(E)
    Phi += 0.5*S*wi*2*s*(E - Er)*(1/excess(G, 1) - 1/excess(G, -1))
assert abs(Phi - A["phi"] - B["phi"]) < 1e-5*Phi
kap = np.sqrt(dv(Er)/delta)

# field-dependent diffusion, two flux forms
dE = lambda E: delta*(1 + 0.3*E*E/(1 + E*E))
ddE = lambda E: delta*0.6*E/(1 + E*E)**2
uA, A1, B1 = shoot(Er, dE, ddE, 0)
EdA = equal_area_peak(Er, dE)
assert abs(uA - vr) < 1e-7 and abs(A1["peak"] - EdA) < 1e-6 and abs(EdA - Ed) > 0.05
uB, A2, B2 = shoot(Er, dE, ddE, 1)
shift = -(A2["I2"] + B2["I2"])/(A2["I1"] + B2["I1"])
assert abs(uB - vr) > 5e-3 and abs(uB - vr - shift) < 1e-6

# lab-frame continuity + Poisson on a ring at fixed voltage, Gaussian start
N, L, dt, T = 512, 40.0, 0.02, 200.0
x = np.arange(N)*L/N; k = 2*np.pi*np.fft.rfftfreq(N, L/N)
ik = 1j*k; ik[-1] = 0; inv = np.zeros_like(ik); inv[1:-1] = 1/ik[1:-1]
Emean = Er + Phi/L; w = 5.0; amp = (Emean - 0.7)*L/(w*np.sqrt(np.pi))
m0 = -2*amp*(x - L/2)/w**2*np.exp(-((x - L/2)/w)**2)
assert m0.min() > -1
mh = np.fft.rfft(m0); mh[0] = 0; mh[-1] = 0
def field_hat(q):
    Eh = q*inv; Eh[0] = N*Emean
    return Eh
def nl(q):
    return -ik*np.fft.rfft((1 + np.fft.irfft(q, N))*v(np.fft.irfft(field_hat(q), N)))
h = np.exp(-delta*k*k*dt/2); h2 = h*h; nst = round(T/dt); gap = round(10/dt); c = []
for i in range(1, nst + 1):
    k1 = nl(mh); k2 = nl(h*(mh + dt/2*k1)); k3 = nl(h*mh + dt/2*k2)
    k4 = nl(h2*mh + dt*h*k3)
    mh = h2*mh + dt/6*(h2*k1 + 2*h*(k2 + k3) + k4)
    if i in (nst - 2*gap, nst - gap, nst):
        c.append(mh[1])
u_prev = -np.angle(c[1]/c[0])/(k[1]*10); u_pde = -np.angle(c[2]/c[1])/(k[1]*10)
fine = np.fft.irfft(field_hat(mh), 16*N)*16
Emin, Emax = fine.min(), fine.max()
assert abs(u_pde - u_prev) < 1e-5
assert abs(u_pde - v(Emin)) < 5e-5 and abs(Emin - Er) < 1e-4
assert abs(Emax - equal_area_peak(Emin)) < 5e-4*Emax
Eg = np.fft.irfft(field_hat(mh), N); mg = np.fft.irfft(mh, N)
tail = (Eg - Emin > 3e-4) & (Eg - Emin < 3e-3)
ratio = mg[tail]/(Eg[tail] - Emin)
assert (ratio > 0).any() and (ratio < 0).any()
assert np.all(abs(abs(ratio)/kap - 1) < 0.01)

# linear stability in the co-moving frame
kf = 2*np.pi*np.fft.fftfreq(N, L/N); k1d = 1j*kf; k1d[N//2] = 0
Ih = np.fft.fft(np.eye(N), axis=0)
D1 = np.fft.ifft(k1d[:, None]*Ih, axis=0).real
D2 = np.fft.ifft(-(kf**2)[:, None]*Ih, axis=0).real
Lop = delta*D2 - (v(Eg) - u_pde)[:, None]*D1 - np.diag(dv(Eg)*(1 + mg))
lam, vec = eig(Lop); o = np.argsort(-lam.real); lamJ = lam[o]
f0 = vec[:, o[0]]; f0 = (f0/f0[np.argmax(abs(f0))]).real
assert lamJ[0].real > 1e-3 and abs(lamJ[1]) < 2e-4 and f0.min() > -1e-5
Q = null_space(np.ones((1, N)))
lam = eigvals(Q.T @ Lop @ Q); lamV = lam[np.argsort(-lam.real)]
assert abs(lamV[0]) < 2e-4 and lamV[1].real < -1e-3

kV = F0/1e3; V0 = F0*l
P = lambda s, val, unit="": print(f"{s} = {val:.6g} {unit}")
P("mu", mu, "cm^2/Vs"); P("vs", vs, "cm/s"); P("F0", kV, "kV/cm")
P("D", D, "cm^2/s"); P("eps_r", eps_r); P("n0", n0, "cm^-3"); P("Fr", Fr/1e3, "kV/cm")
P("length unit l", l*1e4, "um"); P("time unit t0", t0*1e12, "ps")
P("voltage unit F0*l", V0, "V"); P("a", a); P("delta", delta)
P("lowest Fr = vs/mu", vs/mu/1e3, "kV/cm")
P("threshold field", Eth*kV, "kV/cm"); P("peak drift velocity", v(Eth)*vs, "cm/s")
P("vr = v(Fr)", vr*vs, "cm/s"); P("u from shooting", u_sh*vs, "cm/s")
P("J = e n0 vr", e*n0*vr*vs, "A/cm^2")
P("v'(Fr)", dv(Er)*vs/F0, "cm^2/Vs"); P("tail length 1/kappa", l/kap*1e4, "um")
P("F2 (v = vr again)", E2*kV, "kV/cm")
P("Fd equal areas", Ed*kV, "kV/cm"); P("Fd shooting", A["peak"]*kV, "kV/cm")
P("v(Fd)", v(Ed)*vs, "cm/s")
P("area above vr", area_up, "vs*F0"); P("area below vr", area_dn, "vs*F0")
P("G max", Gmax); P("n max / n0", nmax); P("n min / n0", nmin)
P("int n0 dF/n accumulation", A["inv_n"]*kV, "kV/cm")
P("Fd - Fr", (Ed - Er)*kV, "kV/cm")
P("int n0 dF/n depletion", B["inv_n"]*kV, "kV/cm")
P("peak mismatch, u = vr-0.03 vs", mis[0]*kV, "kV/cm")
P("peak mismatch, u = vr+0.004 vs", mis[1]*kV, "kV/cm")
P("excess voltage Phi", Phi*V0, "V")
for Fo, vo, Ep in table:
    print(f"Fr = {Fo/1e3:.4g} kV/cm: vr = {vo*vs:.5g} cm/s, Fd = {Ep*kV:.5g} kV/cm")
P("ring length", L*l*1e4, "um"); P("ring voltage", Emean*L*V0, "V")
P("run time", T*t0*1e9, "ns")
P("simulated outside field", Emin*kV, "kV/cm"); P("simulated peak field", Emax*kV, "kV/cm")
P("simulated speed", u_pde*vs, "cm/s"); P("v(simulated outside field)", v(Emin)*vs, "cm/s")
P("flux -D(F)n': u", uA*vs, "cm/s"); P("flux -D(F)n': Fd weighted rule", EdA*kV, "kV/cm")
P("flux -(Dn)': u", uB*vs, "cm/s"); P("flux -(Dn)': u-vr formula", shift*vs, "cm/s")
P("flux -(Dn)': Fd", A2["peak"]*kV, "kV/cm")
P("fixed current: growth rate", lamJ[0].real/t0*1e-9, "1/ns")
P("fixed voltage: slowest Re(lambda)", lamV[1].real/t0*1e-9, "1/ns")
print("checks complete")
```

Running it gives:

```
mu = 5000 cm^2/Vs
vs = 1e+07 cm/s
F0 = 5 kV/cm
D = 200 cm^2/s
eps_r = 12 
n0 = 1e+15 cm^-3
Fr = 2.5 kV/cm
length unit l = 0.331581 um
time unit t0 = 3.31581 ps
voltage unit F0*l = 0.16579 V
a = 2.5 
delta = 0.603171 
lowest Fr = vs/mu = 2 kV/cm
threshold field = 4.68832 kV/cm
peak drift velocity = 1.75812e+07 cm/s
vr = v(Fr) = 1.23529e+07 cm/s
u from shooting = 1.23529e+07 cm/s
J = e n0 vr = 1979.16 A/cm^2
v'(Fr) = 4484.43 cm^2/Vs
tail length 1/kappa = 0.171977 um
F2 (v = vr again) = 10 kV/cm
Fd equal areas = 23.475 kV/cm
Fd shooting = 23.475 kV/cm
v(Fd) = 1.02205e+07 cm/s
area above vr = 0.421938 vs*F0
area below vr = 0.421938 vs*F0
G max = 0.699533 
n max / n0 = 2.68853 
n min / n0 = 0.230043 
int n0 dF/n accumulation = 10.2914 kV/cm
Fd - Fr = 20.975 kV/cm
int n0 dF/n depletion = 63.0954 kV/cm
peak mismatch, u = vr-0.03 vs = 5.6452 kV/cm
peak mismatch, u = vr+0.004 vs = -1.04692 kV/cm
excess voltage Phi = 4.96008 V
Fr = 2.25 kV/cm: vr = 1.1201e+07 cm/s, Fd = 45.334 kV/cm
Fr = 3 kV/cm: vr = 1.4426e+07 cm/s, Fd = 12.307 kV/cm
Fr = 4 kV/cm: vr = 1.7094e+07 cm/s, Fd = 6.4032 kV/cm
ring length = 13.2632 um
ring voltage = 8.27589 V
run time = 0.663162 ns
simulated outside field = 2.5 kV/cm
simulated peak field = 23.475 kV/cm
simulated speed = 1.23529e+07 cm/s
v(simulated outside field) = 1.23529e+07 cm/s
flux -D(F)n': u = 1.23529e+07 cm/s
flux -D(F)n': Fd weighted rule = 24.5184 kV/cm
flux -(Dn)': u = 1.21213e+07 cm/s
flux -(Dn)': u-vr formula = -231674 cm/s
flux -(Dn)': Fd = 22.5645 kV/cm
fixed current: growth rate = 14.2203 1/ns
fixed voltage: slowest Re(lambda) = -58.7603 1/ns
checks complete
```
